# Nozières' local Fermi liquid and the Wilson ratio of the Anderson model: test program

```python
# Nozieres local Fermi liquid. Result under test: with the phase shift
#   delta_s = delta0 + alpha*eps - phi*dN_{-s}   (dN = excess occupation, energy units)
#   gamma = (pi^2 kB^2/3)(2 alpha/pi), chi_s = 2(alpha+phi)/pi, chi_c = 2(alpha-phi)/pi,
#   Wilson ratio R = 1 + phi/alpha = 2/(1+chi_c/chi_s) -> 2 when chi_c/chi_s -> 0 (pinning).
# chi_s = d(n_up-n_dn)/dh with level eps_d - s*h, h = g muB B/2; chi_c = -dn/d eps_d.
# Gamma: hybridization half width, D = 1: half bandwidth, U: repulsion, eps_d = -U/2.
# Gt, Ut: renormalized width and interaction; alpha = 1/Gt, phi = Ut/(pi Gt^2).
# Roads: diagonalization of a uniform chain, and NRG of the Anderson model.
import os
os.environ["OMP_NUM_THREADS"] = "1"
os.environ["OPENBLAS_NUM_THREADS"] = "1"
import numpy as np
from scipy.linalg import eigvalsh_tridiagonal
from scipy.special import expit
from scipy import constants as C
pi = np.pi

def s_free(e, T):
    x = np.abs(e) / T
    return np.sum(np.logaddexp(0, -x) + x * expit(-x))

# ---- resonant level on a uniform chain (hopping 1): Friedel count and entropy, one spin
L, Vc, ec, Tc = 3000, 0.5, 0.1, 0.005
e_imp = eigvalsh_tridiagonal(np.r_[ec, np.zeros(L)], np.r_[Vc, np.ones(L - 1)],
                             lapack_driver='sterf')
e_host = 2 * np.cos(np.arange(1, L + 1) * pi / (L + 1))
phase = lambda w: np.angle(-(w - ec - Vc**2 * (w - 1j * np.sqrt(4 - w * w)) / 2).conjugate())
d0, a0 = phase(0.0), (phase(1e-5) - phase(-1e-5)) / 2e-5
dN = expit(-e_imp / Tc).sum() - expit(-e_host / Tc).sum()
dS = s_free(e_imp, Tc) - s_free(e_host, Tc)
print(f"chain (unit = hopping): L={L}, V={Vc}, eps_d={ec}, T={Tc}")
print(f"chain: displaced charge {dN:.4f}, delta/pi {d0/pi:.4f}, alpha {a0:.4f} /hopping")
print(f"chain: S/T {dS/Tc:.4f}, pi*alpha/3 {pi*a0/3:.4f} (kB^2/hopping)")
assert abs(dN - d0 / pi) < 1e-3          # Sommerfeld T^2 correction
assert abs(dS / Tc / (pi * a0 / 3) - 1) < 0.01

# ---- Wilson chain
Lam, Gam = 3.0, 4e-3
n = np.arange(70)
t = 0.5*(1+1/Lam)*(1-Lam**(-n-1.))*Lam**(-n/2.)/np.sqrt((1-Lam**(-2*n-1.))*(1-Lam**(-2*n-3.)))
c = (2 / pi) * 0.5 * np.log(Lam) * (Lam + 1) / (Lam - 1)     # V^2 = c*Gamma
omega = lambda N: 0.5 * (1 + 1 / Lam) * Lam**(-(N - 1) / 2)
TBAR = 0.7

def cg(E, N):   # c * Green function of site 0 of the chain 0..N
    g = 1 / E
    for x in t[:N][::-1]:
        g = 1 / (E - x * x * g)
    return c * g
for w in (1e-4, 2e-5, 3e-6):
    assert abs(-cg(1j * w, 60).imag - 1) < 2e-3   # flat hybridization up to a ripple

def free_chain(N, G):   # two lowest particle levels, impurity weights, entropy
    off = np.r_[np.sqrt(c * G), t[:N]]
    e, v = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    m = (N + 2) // 2
    return e[m], e[m+1], v[0, m]**2, v[0, m+1]**2, 2 * s_free(e, TBAR * omega(N))

def nrg(U, eu, ed, nmax=None, lo=260, hi=340):
    one = np.ones((1, 1))
    E = {(0, 0): np.array([0.]), (1, 0): np.array([eu]), (0, 1): np.array([ed]),
         (1, 1): np.array([eu + ed + U])}
    Fu = {(1, 0): one, (1, 1): one}
    Fd = {(0, 1): one, (1, 1): -one}
    Nu = {k: k[0] * one for k in E}
    site = [(0, 0), (1, 0), (0, 1), (1, 1)]
    rec = []
    for N in range(60):
        hop = np.sqrt(c * Gam) if N == 0 else t[N - 1]
        En, Un, Sl = {}, {}, {}
        for K in {(k[0] + a, k[1] + b) for k in E for a, b in site}:
            sl, diag, p = {}, [], 0
            for a, b in site:
                k = (K[0] - a, K[1] - b)
                if k in E:
                    sl[(a, b)] = slice(p, p + len(E[k]))
                    p += len(E[k])
                    diag.append(E[k])
            H = np.diag(np.concatenate(diag))
            for x in (0, 1):
                if (0, x) in sl and (1, x) in sl:
                    M = hop * (-1)**x * Fu[(K[0], K[1] - x)]
                    H[sl[(1, x)], sl[(0, x)]] = M
                    H[sl[(0, x)], sl[(1, x)]] = M.T
                if (x, 0) in sl and (x, 1) in sl:
                    M = hop * Fd[(K[0] - x, K[1])]
                    H[sl[(x, 1)], sl[(x, 0)]] = M
                    H[sl[(x, 0)], sl[(x, 1)]] = M.T
            En[K], Un[K] = np.linalg.eigh(H)
            Sl[K] = sl
        e0 = min(v[0] for v in En.values())
        En = {K: v - e0 for K, v in En.items()}
        allE = np.sort(np.concatenate(list(En.values())))
        cut = np.inf
        if len(allE) > hi:    # truncate in the widest gap of a window
            i = np.argmax(np.diff(allE[lo - 1:hi + 1]))
            cut = 0.5 * (allE[lo - 1 + i] + allE[lo + i])
        E = {K: v[v < cut] for K, v in En.items() if v[0] < cut}
        Un = {K: Un[K][:, :len(E[K])] for K in E}
        Fu, Fd, Nn = {}, {}, {}
        for K in E:
            Ku, Kd = (K[0] - 1, K[1]), (K[0], K[1] - 1)
            if Ku in E:
                Fu[K] = np.zeros((len(E[Ku]), len(E[K])))
                for x in (0, 1):
                    if (1, x) in Sl[K]:
                        Fu[K] += Un[Ku][Sl[Ku][(0, x)]].T @ Un[K][Sl[K][(1, x)]]
            if Kd in E:
                Fd[K] = np.zeros((len(E[Kd]), len(E[K])))
                for x in (0, 1):
                    if (x, 1) in Sl[K]:
                        Fd[K] += (-1)**x * Un[Kd][Sl[Kd][(x, 0)]].T @ Un[K][Sl[K][(x, 1)]]
            if nmax:
                Nn[K] = sum(Un[K][s].T @ Nu[(K[0] - a, K[1] - b)] @ Un[K][s]
                            for (a, b), s in Sl[K].items())
        Nu = Nn
        if N % 2 == 0 and N >= 6:
            m = (N + 2) // 2
            if nmax and N == nmax:
                assert E[(m, m)][0] == 0.0
                cot = -0.5 * (cg(E[(m+1, m)][0], N) + cg(-E[(m-1, m)][0], N))
                return Nu[(m, m)][0, 0] - 0.5, -np.arctan(cot)  # n_up-1/2, delta_up-pi/2
            x = allE / (TBAR * omega(N))
            p = np.exp(-x)
            rec.append(dict(N=N, p=En[(m+1, m)], ud=En[(m+1, m+1)][0], uu=En[(m+2, m)][0],
                            S=np.log(p.sum()) + (x * p).sum() / p.sum(),
                            s=cg(En[(m+1, m)][0], N)))
            if not nmax and len(rec) >= 3 and rec[-1]['s'] < 3e-3:
                assert E[(m, m)][0] == 0.0
                return rec[-3:]
    raise RuntimeError("no fixed point")

def slope(x, y):   # linear coefficient of y = a + b x + c x^2 through three points
    x = np.array(x)
    z = x / x.max()
    return np.linalg.solve(np.c_[np.ones(3), z, z * z], np.array(y))[1] / x.max()

def fermi_liquid(U):
    r = nrg(U, -U / 2, -U / 2)
    al = slope([q['p'][0] for q in r], [q['s'] for q in r])
    f = [free_chain(q['N'], 1 / al) for q in r]
    om = [omega(q['N']) for q in r]
    Ut = slope([a[2]**2 / o for a, o in zip(f, om)],
               [(q['ud'] - 2 * q['p'][0]) / o for q, o in zip(r, om)])
    e2 = [q['p'][np.argmin(abs(q['p'] - a[1]))] for q, a in zip(r, f)]
    Us = slope([a[2] * a[3] / o for a, o in zip(f, om)],
               [(q['uu'] - q['p'][0] - e) / o for q, e, o in zip(r, e2, om)])
    alS = al * slope(om, [q['S'] for q in r]) / slope(om, [a[4] for a in f])
    return al, Ut * al**2 / pi, Us * al**2 / pi, alS, r[-1]

print(f"NRG: Lambda={Lam}, Gamma/D={Gam}, kept states 260-340")
al, ph, phs, alS, last = fermi_liquid(0.0)
print(f"U=0: alpha*Gamma {al*Gam:.4f}, phi*Gamma {ph*Gam:.4f}")
assert abs(last['p'][0] / free_chain(last['N'], Gam)[0] - 1) < 2e-4
assert abs(al * Gam - 1) < 0.01 and abs(ph * Gam) < 0.01

Rs = []
for ug in (0.5, 3.0, 6.0, 10.0):
    U = ug * Gam
    al, ph, phs, alS, last = fermi_liquid(U)
    h, de = 0.03 / al, 0.05 * Gam
    nh, dh = nrg(U, -U / 2 - h, -U / 2 + h, last['N'] + 2)
    nc, dc = nrg(U, -U / 2 - de, -U / 2 - de, last['N'] + 2)
    chs, chc = 2 * nh / h, 2 * nc / de
    R1, R2, R3 = chs / (2 * alS / pi), 1 + ph / al, 2 / (1 + chc / chs)
    print(f"U/Gamma={ug}: U/(pi Gamma) {ug/pi:.4f}; following in 1/Gamma")
    print(f"  alpha {al*Gam:.3f}, alpha_S {alS*Gam:.3f}, phi {ph*Gam:.3f}, phi_same {phs*Gam:.3f}")
    print(f"  chi_s {chs*Gam:.4f} vs 2(a+p)/pi {2*(al+ph)/pi*Gam:.4f}")
    print(f"  chi_c {chc*Gam:.4f} vs 2(a-p)/pi {2*(al-ph)/pi*Gam:.4f}")
    print(f"  Friedel field: n-1/2 {nh:.5f}, ddelta/pi {dh/pi:.5f}")
    print(f"  Friedel level: n-1/2 {nc:.5f}, ddelta/pi {dc/pi:.5f}")
    print(f"  R: chi/gamma {R1:.3f}, 1+phi/alpha {R2:.3f}, 2/(1+chi_c/chi_s) {R3:.4f}")
    assert abs(alS / al - 1) < 0.02                     # phi absent from gamma
    assert abs(phs / al) < 0.03                         # no equal-spin interaction
    assert abs(dh / (pi * nh) - 1) < 0.02               # Friedel rule, field
    assert abs(dc / (pi * nc) - 1) < 0.03               # Friedel rule, level shift
    assert abs(chs / (2 * (al + ph) / pi) - 1) < 0.02
    assert abs(chc - 2 * (al - ph) / pi) < 0.02 * 2 * al / pi
    assert abs((chs + chc) / (4 * alS / pi) - 1) < 0.02
    assert abs(R1 / R2 - 1) < 0.02 and abs(R3 / R2 - 1) < 0.02
    if ug == 0.5:
        assert abs(R2 - 1 - ug / pi) < 0.008            # Hartree order, cubic remainder
    Rs.append(R3)
assert all(a < b for a, b in zip(Rs, Rs[1:]))
assert Rs[1] < 1.9                                      # delta0 = pi/2 alone is not pinning
assert Rs[-1] > 1.98 and abs(R1 - 2) < 0.04 and abs(R2 - 2) < 0.03

# ---- worked example from the last run
G_meV, g = 10.0, 2.0
k = Gam / G_meV            # converts 1/D to 1/meV
meV = 1e-3 * C.e
muB = C.physical_constants['Bohr magneton'][0]
gam = pi**2 * C.k**2 / 3 * 2 * alS * k / meV / pi
chi = (g * muB / 2)**2 * chs * k / meV
print(f"example: Gamma {G_meV} meV, U {ug*G_meV} meV, D {G_meV/Gam:.0f} meV, g {g}")
print(f"alpha {al*k:.4f}, alpha_S {alS*k:.4f}, phi {ph*k:.4f} 1/meV")
print(f"Gt {1/(al*k):.4f} meV, Ut {pi*ph/al**2/k:.4f} meV, pi*Gt {pi/(al*k):.4f} meV")
print(f"chi_s {chs*k:.4f}, chi_c {chc*k:.5f} 1/meV, ratio chi_c/chi_s {chc/chs:.5f}")
print(f"h {h/k:.5f} meV, B {2*h/k*meV/(g*muB):.4f} T, phase change {dh:.5f} rad")
print(f"kB T_K = 1/chi_s {1/(chs*k):.4f} meV = {meV/(chs*k*C.k):.3f} K")
print(f"pi/(4 alpha) {pi/(4*al*k):.4f} meV")
assert abs(chs * pi / (4 * al) - 1) < 0.02
print(f"gamma {gam*C.N_A:.4f} J/(mol K^2), chi {chi/muB:.5f} muB/T per impurity")
print(f"R from chi and gamma {4*pi**2*C.k**2*chi/(3*(g*muB)**2*gam):.3f}")
print(f"mu shift {de/k:.2f} meV: phase change {dc:.5f} rad, rigid resonance {np.arctan(al*de):.4f} rad")
print(f"resonance offset from mu {np.tan(dc)/(al*k):.5f} meV")
assert dc < 0.02 * np.arctan(al * de)
print("success")
```

Output:

```
chain (unit = hopping): L=3000, V=0.5, eps_d=0.1, T=0.005
chain: displaced charge 0.3790, delta/pi 0.3789, alpha 3.0172 /hopping
chain: S/T 3.1580, pi*alpha/3 3.1596 (kB^2/hopping)
NRG: Lambda=3.0, Gamma/D=0.004, kept states 260-340
U=0: alpha*Gamma 1.0000, phi*Gamma 0.0000
U/Gamma=0.5: U/(pi Gamma) 0.1592; following in 1/Gamma
  alpha 1.014, alpha_S 1.014, phi 0.160, phi_same 0.000
  chi_s 0.7483 vs 2(a+p)/pi 0.7471
  chi_c 0.5440 vs 2(a-p)/pi 0.5434
  Friedel field: n-1/2 0.01107, ddelta/pi 0.01105
  Friedel level: n-1/2 0.01360, ddelta/pi 0.01357
  R: chi/gamma 1.160, 1+phi/alpha 1.158, 2/(1+chi_c/chi_s) 1.1581
U/Gamma=3.0: U/(pi Gamma) 0.9549; following in 1/Gamma
  alpha 1.535, alpha_S 1.536, phi 1.136, phi_same 0.002
  chi_s 1.7026 vs 2(a+p)/pi 1.7001
  chi_c 0.2533 vs 2(a-p)/pi 0.2537
  Friedel field: n-1/2 0.01664, ddelta/pi 0.01661
  Friedel level: n-1/2 0.00633, ddelta/pi 0.00632
  R: chi/gamma 1.741, 1+phi/alpha 1.740, 2/(1+chi_c/chi_s) 1.7410
U/Gamma=6.0: U/(pi Gamma) 1.9099; following in 1/Gamma
  alpha 3.813, alpha_S 3.817, phi 3.639, phi_same 0.007
  chi_s 4.7514 vs 2(a+p)/pi 4.7443
  chi_c 0.1090 vs 2(a-p)/pi 0.1103
  Friedel field: n-1/2 0.01869, ddelta/pi 0.01865
  Friedel level: n-1/2 0.00272, ddelta/pi 0.00272
  R: chi/gamma 1.955, 1+phi/alpha 1.955, 2/(1+chi_c/chi_s) 1.9552
U/Gamma=10.0: U/(pi Gamma) 3.1831; following in 1/Gamma
  alpha 15.366, alpha_S 15.399, phi 15.293, phi_same 0.053
  chi_s 19.5477 vs 2(a+p)/pi 19.5182
  chi_c 0.0414 vs 2(a-p)/pi 0.0463
  Friedel field: n-1/2 0.01908, ddelta/pi 0.01904
  Friedel level: n-1/2 0.00104, ddelta/pi 0.00103
  R: chi/gamma 1.994, 1+phi/alpha 1.995, 2/(1+chi_c/chi_s) 1.9958
example: Gamma 10.0 meV, U 100.0 meV, D 2500 meV, g 2.0
alpha 1.5366, alpha_S 1.5399, phi 1.5293 1/meV
Gt 0.6508 meV, Ut 2.0348 meV, pi*Gt 2.0445 meV
chi_s 1.9548, chi_c 0.00414 1/meV, ratio chi_c/chi_s 0.00212
h 0.01952 meV, B 0.3373 T, phase change 0.05982 rad
kB T_K = 1/chi_s 0.5116 meV = 5.937 K
pi/(4 alpha) 0.5111 meV
gamma 2.3107 J/(mol K^2), chi 0.11315 muB/T per impurity
R from chi and gamma 1.994
mu shift 0.50 meV: phase change 0.00324 rad, rigid resonance 0.6551 rad
resonance offset from mu 0.00211 meV
success
```
